\section*{Weibull Slope of a Two-Layer Gate Stack from Column Percolation}

\section*{The problem}

A gate stack under constant voltage consists of an interfacial oxide (layer 1) and a high-k oxide (layer 2). Stress creates defects in both, and the stack breaks down when defects form a continuous chain from the channel to the gate. In the column model the stack, of area $A$, is divided into cubic cells of side $a$. They form $N=A/a^2$ vertical columns, each with $n_1$ cells in layer 1 and $n_2$ in layer 2. A device fails as soon as every cell of some column holds at least one defect.

The assumptions are these. Defects appear at random, independently of one another, and are never removed. The mean defect density in layer $i$ is $K_it^{\alpha_i}$, with constant $K_i$ and $\alpha_i>0$. Chains that step sideways are ignored. The failed fraction at time $t$ is $F(t)$, and the Weibull plot shows the weibit
\begin{equation}
W=\ln[-\ln(1-F)]
\end{equation}
against $\ln t$. Its local slope is $\beta=dW/d\ln t$. A Weibull distribution has constant $\beta$.

\section*{(a) The lifetime distribution}

\textit{Find $F(t)$ from the defect laws.}

\textbf{Solution.} A cell of volume $a^3$ in layer $i$ holds on average
\begin{equation}
x_i=K_ia^3t^{\alpha_i}=\left(\frac{t}{\tau_i}\right)^{\alpha_i},\qquad
\tau_i=(K_ia^3)^{-1/\alpha_i}
\end{equation}
defects, so $\tau_i$ is the time at which the mean reaches one per cell. For independent random events the count is Poisson distributed. The chance of an empty cell is $e^{-x_i}$, and the chance of an occupied one is
\begin{equation}
\lambda_i=1-e^{-x_i}.
\end{equation}
Counts in separate cells are independent, so a given column is full with probability
\begin{equation}
p=\lambda_1^{n_1}\lambda_2^{n_2}.
\end{equation}
Because defects are not removed, a column that was full earlier is still full at $t$. The state at $t$ therefore decides whether failure has occurred by $t$. Survival requires that none of the $N$ independent columns is full:
\begin{equation}
1-F=(1-p)^N,\qquad
F=1-\left[1-(1-e^{-x_1})^{n_1}(1-e^{-x_2})^{n_2}\right]^N .
\label{F}
\end{equation}

\section*{(b) The local slope}

\textit{Find $\beta(t)$ without assuming that $p$ is small.}

\textbf{Solution.} From (\ref{F}), $-\ln(1-F)=-N\ln(1-p)$, and hence
\begin{equation}
W=\ln N+\ln[-\ln(1-p)].
\label{W}
\end{equation}
The first term does not depend on time. Since $d[-\ln(1-p)]/dp=1/(1-p)$, the chain rule gives
\begin{equation}
\beta=\frac{1}{-\ln(1-p)}\,\frac{1}{1-p}\,\frac{dp}{d\ln t}
=H(p)\,\frac{d\ln p}{d\ln t},\qquad
H(p)=\frac{p}{-(1-p)\ln(1-p)},
\end{equation}
where $dp=p\,d\ln p$ was used. Next, $\ln p=n_1\ln\lambda_1+n_2\ln\lambda_2$. The power law gives $dx_i/d\ln t=\alpha_ix_i$, so
\begin{equation}
\frac{d\ln\lambda_i}{d\ln t}
=\frac{e^{-x_i}}{1-e^{-x_i}}\,\alpha_ix_i
=\alpha_i g(x_i),\qquad g(x)=\frac{x}{e^x-1}.
\end{equation}
The slope is therefore
\begin{equation}
\beta=H(p)\left[n_1\alpha_1g(x_1)+n_2\alpha_2g(x_2)\right].
\label{beta}
\end{equation}

A single layer one cell thick shows what $H$ does. There $p=1-e^{-x}$ and $-\ln(1-p)=x$, so $H=(1-e^{-x})/(xe^{-x})=1/g(x)$ and $\beta=\alpha$ at all times. That distribution is a true Weibull law, although $g$ alone would suggest a falling slope.

\section*{(c) The fall of the slope}

\textit{Show that $\beta$ falls when the high-k cells saturate, and state the conditions.}

\textbf{Solution.} The derivative of $g$ is
\begin{equation}
g'(x)=\frac{e^x-1-xe^x}{(e^x-1)^2}
=-\frac{e^x\left(e^{-x}-1+x\right)}{(e^x-1)^2}<0\quad(x>0),
\end{equation}
because $e^{-x}>1-x$. Thus $g$ decreases steadily, from $g\simeq1-x/2$ at small $x$ to $g\simeq xe^{-x}$ at large $x$. Physically, a new defect in an occupied cell does not advance the chain.

To bound $H$, write $-\ln(1-p)=\int_0^p ds/(1-s)$. The integrand lies between $1$ and $1/(1-p)$, so the integral lies between $p$ and $p/(1-p)$, and
\begin{equation}
1\le H(p)\le\frac{1}{1-p}.
\end{equation}
Compare an early time $t_a$ with a late time $t_b$. Since $g\le1$,
\begin{align}
\beta(t_a)&\ge n_1\alpha_1g(x_{1a})+n_2\alpha_2g(x_{2a}),\\
\beta(t_b)&\le\frac{n_1\alpha_1+n_2\alpha_2g(x_{2b})}{1-p_b}.
\end{align}
If both layers are nearly empty at $t_a$, the first bound is close to $n_1\alpha_1+n_2\alpha_2$. If at $t_b$ the high-k cells are full but the interfacial cells nearly empty, then $g(x_{2b})\simeq0$. Moreover $p_b\le\lambda_1^{n_1}\le x_{1b}^{n_1}$ is small, and the second bound is close to $n_1\alpha_1$. The plateaus are
\begin{equation}
\beta\simeq
\begin{cases}
n_1\alpha_1+n_2\alpha_2, & x_1\ll1,\;x_2\ll1,\\
n_1\alpha_1, & x_1\ll1,\;x_2\gg1.
\end{cases}
\label{plateaus}
\end{equation}
The drop is $n_2\alpha_2$. The second plateau needs $x_2\gg1$ and $x_1\ll1$ at the same time, so the high-k layer must fill much sooner than the interfacial layer. How much sooner depends on the exponents: for equal exponents $x_2/x_1=(\tau_1/\tau_2)^{\alpha}$. With $n_1=n_2=2$ and $\tau_1/\tau_2=10^7$, the slope stays within 5\% of $n_1\alpha_1$ for about 4.3 decades of time if $\alpha=0.6$, but for only about 0.8 decade if $\alpha=0.15$; in that case the slope merely passes through the value, falling by more than a tenth of $n_1\alpha_1$ per decade, and there is no plateau. If the interfacial layer fills first, exchanging the labels gives a fall to $n_2\alpha_2$ instead.

Saturation need not mean full occupancy. The high-k term is $n_2\,d\ln\lambda_2/d\ln t$, and it vanishes whenever $\lambda_2$ stops rising. If $\lambda_2$ levels off at $\lambda_\infty<1$, the slope is again $n_1\alpha_1$, and the late line is lowered by $n_2|\ln\lambda_\infty|$.

For $n_1>1$ a third regime ends the late plateau. When both layers are nearly full, $1-p\simeq n_1e^{-x_1}+n_2e^{-x_2}$. If $x_2-x_1$ is large, the first term dominates, $-\ln(1-p)\simeq x_1-\ln n_1$, and $\beta$ tends to $\alpha_1$. (For $n_1=1$ this is the plateau value itself. If $\alpha_1>\alpha_2$, $x_1$ eventually overtakes $x_2$ and $\beta$ tends to $\alpha_2$.) A device with many columns has almost surely failed before this.

The model can be simulated directly by scattering defects at random through many small devices and counting failures. With $N=100$, $n_1=n_2=2$, $\alpha_1=0.5$, $\alpha_2=0.6$, $\tau_1=1000$ s and $\tau_2=1$ s, the counted slope is 1.79 between 0.3 and 1 s and 1.00 between 10 and 30 s. Equation (\ref{F}) gives 1.81 and 0.98 for the same intervals. With 40\,000 devices at each early time and 5000 at each late time, the counting noise is about 0.07 on the early slope and 0.02 on the late one. The late value is not a plateau: with $\tau_1/\tau_2$ only $10^3$, the local slope passes through 1 on its way down, from 1.05 at 10 s to 0.93 at 30 s and 0.88 at 100 s.

\section*{(d) Where the bend lies}

\textit{For $\tau_2\ll\tau_1$, locate the bend in time and in failure fraction.}

\textbf{Solution.} For $p\ll1$, $-\ln(1-p)\simeq p$, and (\ref{W}) becomes
\begin{equation}
W\simeq\ln N+n_1\ln\lambda_1+n_2\ln\lambda_2 .
\label{Wsmall}
\end{equation}
At early times $\lambda_i\simeq x_i$. At late times $\lambda_1\simeq x_1$ and $\lambda_2\simeq1$. The two straight lines are
\begin{align}
W_{\rm early}&=\ln N+n_1\alpha_1\ln\frac{t}{\tau_1}+n_2\alpha_2\ln\frac{t}{\tau_2},\\
W_{\rm late}&=\ln N+n_1\alpha_1\ln\frac{t}{\tau_1}.
\end{align}
Their difference vanishes at $t=\tau_2$, where both equal
\begin{equation}
W_b=\ln N-n_1\alpha_1\ln\frac{\tau_1}{\tau_2}=\ln\frac{N}{N_c},\qquad
N_c=\left(\frac{\tau_1}{\tau_2}\right)^{n_1\alpha_1}.
\label{bend}
\end{equation}
The curve itself passes below the crossing. At $t=\tau_2$, $x_2=1$ and $\lambda_2=1-1/e$, so
\begin{equation}
W(\tau_2)\simeq W_b+n_2\ln(1-1/e).
\end{equation}

The time of the bend is set by the high-k layer, but its height depends on the area. For $N\gg N_c$ nearly all devices fail before $\tau_2$, and the data approach the steep slope, though slowly: in the example of part (f) the slope at 63.2\% failure is 1.86 for $N=10N_c$ and 2.11 for $N=1000N_c$, against a plateau of 2.2. For $N\ll N_c$ most fail after $\tau_2$ and show the shallow one, with the steep part confined to the earliest failures. Saturation thus changes the measured slope when the bend lies within the range of failure fractions, or areas, that is sampled. The converse does not hold: a measured fall of the slope does not by itself show saturation. A Weibull law of slope 2.2 whose time scale $\tau$ varies from device to device, with a normal spread of 0.8 in $\ln\tau$, gives a slope of 2.20 at 0.01\% failure and 1.08 at 63.2\%, with no saturation at all.

\section*{(e) Area scaling and extrapolation}

\textit{How does the life at a fixed failure fraction depend on area? What error follows from extending a straight line from the 63.2\% point to early failures?}

\textbf{Solution.} A fixed $F$ means a fixed $W$. In (\ref{W}) the area enters through $\ln N$ alone, so at fixed cell size and stress
\begin{equation}
0=d\ln A+\beta\,d\ln t\quad\Longrightarrow\quad
\left.\frac{d\ln t}{d\ln A}\right|_F=-\frac1{\beta(t)}.
\end{equation}
The exponent changes along the curve, and a single area exponent does not join the two plateaus. The relation assumes that a larger area consists of more independent, statistically identical parts. In the device-to-device example of part (d), where one $\tau$ holds for a whole device whatever its area, the area exponent at 63.2\% stays at $-1/2.2=-0.455$, although $-1/\beta$ there is $-0.93$. If instead the same spread is local, so that a device of $M$ independent patches survives with $(1-F_1)^M$, where $F_1$ is the failed fraction of single patches, the relation holds: the exponent at 63.2\% is $-0.93$ for one patch and $-0.58$ for ten, with slopes 1.08 and 1.72. The relation is local in area. Between two distant areas the measured exponent is an average: in the example of part (f), 1 and 100 $\mu$m$^2$ give $-0.68$, between the values $-0.92$ and $-0.54$ of $-1/\beta$ at the two areas. A mismatch between the local area exponent and $-1/\beta$ therefore points to a cause outside this model, such as a spread between whole devices, but agreement does not show saturation.

For the extrapolation take $p\ll1$. The slope of (\ref{Wsmall}) is $n_1\alpha_1g(x_1)+n_2\alpha_2g(x_2)$, which decreases with time. The plot is then concave and lies below each of its tangents. At $F=1-1/e$, that is 63.2\%, $W=0$. Let the life there be $t_{63}$ and the slope $\beta_{63}$. The tangent is $W_{\rm tan}=\beta_{63}\ln(t/t_{63})$. For a small failure fraction $q$ it predicts
\begin{equation}
t_{\rm tan}=t_{63}\left[-\ln(1-q)\right]^{1/\beta_{63}} .
\label{tan}
\end{equation}
At $t_{\rm tan}$ the true weibit is below the target, so fewer than a fraction $q$ have failed and the true life is longer. Within this model the tangent is pessimistic.

\section*{(f) A thick-gate stack}

\textit{Evaluate the results for 2 nm SiO$_2$ under 2 nm HfO$_2$, with $a=1$ nm and area 1 $\mu$m$^2$. Take $\alpha_1=0.5$, $\alpha_2=0.6$, $\tau_1=10^9$ s and $\tau_2=100$ s at the stress voltage.}

\textbf{Solution.} Here $n_1=n_2=2$ and $N=10^{-12}/10^{-18}=10^6$. The plateau slopes are $2(0.5)+2(0.6)=2.2$ and $2(0.5)=1.0$.

At 63.2\% failure $-N\ln(1-p)=1$, so $p\simeq10^{-6}$. Since $\lambda_1^2\simeq x_1^2=t/\tau_1$,
\begin{equation}
\frac{t_{63}}{10^9\,{\rm s}}\lambda_2^2\simeq10^{-6}
\quad\Longrightarrow\quad
t_{63}\simeq\frac{1000\,{\rm s}}{\lambda_2^2}.
\end{equation}
Solving with $\lambda_2(t)$ gives 1035 s; keeping $\lambda_1=1-e^{-x_1}$ in place of $x_1$ gives $t_{63}=1036$ s, where $x_2=4.07$, $\lambda_2=0.983$ and $x_1=1.0\times10^{-3}$. The high-k cells are nearly all occupied and the interfacial cells nearly all empty. With $g(4.07)\simeq0.071$, the slope is $1.0+1.2(0.071)\simeq1.085$.

The time for 0.01\% failure is 4.65 s, where $x_2=0.16$ and the slope is 2.11. The tangent (\ref{tan}) gives
\begin{equation}
t_{\rm tan}=1036\,{\rm s}\times(10^{-4})^{1/1.085}\simeq0.21\,{\rm s},
\end{equation}
too short by a factor of 22.

The critical column number is $N_c=(10^7)^{1.0}=10^7$, an area of 10 $\mu$m$^2$. For 1 $\mu$m$^2$ the asymptotes cross at $W_b=\ln0.1=-2.30$, a failed fraction of 9.5\%; the curve passes lower, at $-3.22$ or 3.9\% failed, and the slope is halfway between the plateaus at 146 s, with 7\% failed. With stress and cell size fixed, the area dependence is:
\begin{center}
\begin{tabular}{rrr}
Area ($\mu$m$^2$) & 63.2\% life (s) & Local slope\\
0.01 & $1.01\times10^5$ & 0.995\\
1 & 1036 & 1.085\\
10 & 176 & 1.55\\
100 & 46 & 1.86\\
$10^4$ & 4.65 & 2.11
\end{tabular}
\end{center}
The last life equals the 0.01\% life of the 1 $\mu$m$^2$ device, because a factor $10^4$ in area offsets a factor $10^4$ in $-\ln(1-F)$. The first slope is slightly below 1 because $x_1=0.01$ there and $g(x_1)\simeq1-x_1/2$.

The bend is broad. The factor $g$ falls from 0.9 at $x_2=0.207$ to 0.1 at $x_2=3.615$. Since $t\propto x_2^{1/\alpha_2}$, this takes $\log_{10}(3.615/0.207)/0.6\simeq2.1$ decades of time. Data from one area over a short range can look straight and still belong to neither plateau.

\section*{(g) When the fall is hidden or moved}

\textit{Estimate what happens if filled high-k cells conduct, if chains may step diagonally, and if the high-k layer holds as-grown or charged defects.}

\textbf{Solution.} \textit{Voltage transfer.} In an insulating stack $\varepsilon_1E_1=\varepsilon_2E_2$ and $V=E_1d_1+E_2d_2$. Suppose, in a lateral average, that filled high-k cells lose a share $\eta$ of their voltage. Then
\begin{equation}
E_1(t)=\frac{V}{d_1+(1-\eta\lambda_2)d_2\varepsilon_1/\varepsilon_2}.
\end{equation}
Let interfacial ageing speed up by $R=\exp\{\gamma[E_1(t)-E_1(0)]\}$. The aged time is $\xi=\int_0^tR\,dt'$, and $x_1=(\xi/\tau_1)^{\alpha_1}$. Since $d\ln\xi/d\ln t=tR/\xi$, the interfacial term in (\ref{beta}) becomes
\begin{equation}
n_1\alpha_1g(x_1)\,\frac{tR}{\xi}.
\end{equation}
While $R$ rises, its present value exceeds its past average $\xi/t$, so $tR/\xi>1$ and the slope is raised. Once $R$ is constant, the ratio returns towards one.

Take $V=2.9$ V, relative permittivities 3.9 and 20, and a rough $\gamma=2.5$ cm/MV, with high-k generation held unchanged. The SiO$_2$ field starts at $2.9\,{\rm V}/2.39\,{\rm nm}=12.1$ MV/cm. Full loss raises it to 14.5 MV/cm and the ageing rate 371-fold. For $\eta=0.1$ the 63.2\% life is 717 s and the slope there 1.23. For $\eta=1$ they are 120 s and 2.93, so the slope at this percentile exceeds even the early plateau. The slope at $10^4$ s is 1.03: the late plateau survives, but beyond the time by which most of these devices have failed. In this example the fall therefore shows at 63.2\% failure for $\eta=0.1$ but is hidden there for $\eta=1$. For these parameters the slope rises above the early plateau once $\eta$ exceeds about $1/3$; the plot is then not concave, and the tangent argument of part (e) lapses. The excess is small at first, at most 0.02 for $\eta=0.4$ and 0.09 for $\eta=0.5$, and the slope at 63.2\% failure is then still 1.80 and 2.00. The numbers rest on the assumed acceleration law, here extended to 14.5 MV/cm. For $\eta=1$, $\gamma=1.5$ and 4 cm/MV give rate gains of 35 and $1.3\times10^4$, 63.2\% lives of 202 and 71 s, and slopes of 2.3 and 3.7. A power law $R=[E_1(t)/E_1(0)]^{40}$ gives 94 s and 3.2.

The numbers also rest on holding the high-k generation fixed, although the HfO$_2$ field $E_2$, 2.4 MV/cm at the start, changes as well. Let high-k ageing scale as $\exp\{\gamma_2[E_2(t)-E_2(0)]\}$ and take $\eta=1$. If $E_2$ is the field in the intact part, $\varepsilon_1E_1/\varepsilon_2$, it rises to 2.8 MV/cm; $\gamma_2=2.5$ and 9.3 cm/MV then give 63.2\% lives of 88 and 33 s and slopes of 3.4 and 5.9, and the threshold in $\eta$ drops to about 0.28 and 0.19. If $E_2$ is the mean field across the layer, $(V-E_1d_1)/d_2$, it falls as cells fill; the lives are then 411 s and about 2400 s, the slopes 2.0 and 1.5, the slope does not rise above the early plateau up to $3\times10^4$ s, and at $10^4$ s it is still 1.75 and 1.44. The model does not decide between these cases.

The steepening depends on the lateral average. In the opposite, local limit each column feels only its own high-k cells. For $\eta=1$ the SiO$_2$ under a filled pair carries the full voltage from the moment the pair fills. Since $n_1\alpha_1=1$ here, $p\simeq(371/\tau_1)\int_0^t\lambda_2^2\,dt'$. Then $Np=1$ gives a 63.2\% life of about 33 s. The slope $t\lambda_2^2/\int_0^t\lambda_2^2\,dt'$ is about 2.0 there, and it falls steadily from 2.2 to 1 without rising above the early plateau.

\textit{Diagonal links.} Let each cell connect to the nine cells above it, including those at the edges and corners. For rare interfacial chains,
\begin{equation}
W\simeq\ln\left[9N\lambda_1^2\,C(\lambda_2)\right],
\end{equation}
where $C$ is the chance that a given chain is linked to the gate through the two high-k cell layers. At small $\lambda_2$ there are $9\times9$ routes and $C\simeq81\lambda_2^2$; the routes share cells, so this form is about 5\% too high at $\lambda_2=0.01$ and twice too high at $\lambda_2=0.1$. At saturation $C\to1$. Both plateau slopes are unchanged, but saturation comes sooner. The 63.2\% life drops to $1000/9\simeq111$ s, with slope 1.00, and the 0.01\% life to 0.24 s. The HfO$_2$ defect density that halves the high-k part of the slope drops from $1.3\times10^{21}$ to $1.4\times10^{20}$ cm$^{-3}$.

\textit{As-grown and charged defects.} A rough as-grown density of $10^{19}$ cm$^{-3}$ adds 0.01 to $x_2$. At 4.65 s this lowers the slope from 2.11 to 2.04, since the added part does not grow. At earlier times it dominates $x_2$ and the slope drops towards $n_1\alpha_1$ (1.6 at 0.05 s, 1.1 at 1 ms), so the plot is no longer concave. The interfacial layer is more sensitive. An as-grown $10^{17}$ cm$^{-3}$ in the SiO$_2$ adds $10^{-4}$ to $x_1$, more than the $7\times10^{-5}$ grown by 4.65 s, and moves the 0.01\% life to 1.4 s with slope 1.4. For charge, place a sheet $\sigma$ at mid-depth in the high-k layer. At fixed gate voltage it shifts the interfacial field by
\begin{equation}
|\Delta E_1|=\frac{\sigma d_2/(2\varepsilon_2)}{d_1+d_2\varepsilon_1/\varepsilon_2}.
\end{equation}
If 1\% of the HfO$_2$ defects present at 1036 s carry one elementary charge, the shift is 0.31 MV/cm, which changes the ageing rate at that time by about a factor of two. Because the charge grows with $x_2$, it also changes the slope: for $\gamma=2.5$ cm/MV a fixed 1\% charged share gives a 63.2\% life of 724 s with slope 1.40 if it raises the interfacial field, and 1950 s with slope 0.65 if it lowers it. A share of 0.1\% moves the slope at $10^4$ s from 1.00 to 1.11 or 0.89. Constant $\tau_1$ therefore also requires nearly all of these defects to be neutral, or their charges to offset one another.

\textit{The real case.} The layer thicknesses are model values, equivalent electrically to 2.39 nm of SiO$_2$. The exponents and times are round model values, chosen to put the bend in view, and the field is one of accelerated stress, not of use. The least typical figure is the defect density: at 1036 s the column model holds $4.1\times10^{21}$ cm$^{-3}$, about 15\% of the HfO$_2$ formula units. That figure depends on the chosen $\tau_2$, but for $a=1$ nm removing nine tenths of the high-k part of the slope needs $x_2=3.6$, or $3.6\times10^{21}$ cm$^{-3}$, which is hard to regard as a population of isolated defects. Diagonal links lower the density that halves the high-k part of the slope about ninefold, and shorten the 63.2\% life by a similar factor; the density present at that life falls only about fourfold, to $1.1\times10^{21}$ cm$^{-3}$ or 4\% of the formula units. For $\gamma=2.5$ cm/MV and high-k generation held fixed, full voltage transfer shortens that life about ninefold in the laterally averaged estimate (fivefold to fifteenfold for $\gamma$ from 1.5 to 4 cm/MV) and about thirtyfold in the local one. Only the averaged estimate reverses the apparent trend of the slope, and the reversal disappears in the two cases above where high-k generation slows with the falling mean field; both estimates can push the fall beyond the 63.2\% point. Nor does a slope measured at stress carry over to use by itself: if $\tau_1/\tau_2$ grows tenfold at the lower voltage, (\ref{bend}) moves the bend down by 2.3 weibits.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Random-scatter slope, early / late: 1.79 / 1.00
Formula slope, same intervals: 1.81 / 0.98
SiO2, HfO2 thickness, cell side: 2.0, 2.0, 1.0 nm
Cells per column n1, n2: 2, 2
Exponents alpha1, alpha2: 0.5, 0.6
Times tau1, tau2: 1.0e+09, 1.0e+02 s
Area: 1.0 um2; columns N: 1.0e+06
Plateau slopes, early / late: 2.20 / 1.00
63.2 % life: 1036.2 s; local slope: 1.085
Defects per cell there, x1, x2: 1.018e-03, 4.067
Cell occupancy there, 1, 2: 1.017e-03, 0.9829
Column probability there: 1.000e-06
0.01 % life: 4.648 s; local slope: 2.107
Defects per cell there, x1, x2: 6.818e-05, 0.1586
0.01 % life from tangent at 63.2 %: 0.212 s
True over tangent 0.01 % life: 21.9
Critical columns: 1.00e+07; area: 10.0 um2
Asymptote crossing: t = 100 s, weibit -2.303
Failure fraction at that weibit: 9.52 %
Curve minus crossing at tau2: -0.917; curve weibit: -3.220
x where g = 0.9, 0.5, 0.1: 0.207, 1.256, 3.615
Width of bend (g from 0.9 to 0.1): 2.07 decades of time
Area 0.01 um2: 63.2 % life 1.01e+05 s, slope 0.995
Area 1 um2: 63.2 % life 1036 s, slope 1.085
Area 10 um2: 63.2 % life 175.9 s, slope 1.549
Area 100 um2: 63.2 % life 46.02 s, slope 1.862
Area 10000 um2: 63.2 % life 4.648 s, slope 2.107
Bend weibit shift if tau1/tau2 grows tenfold: -2.303
Oxide voltage: 2.9 V; permittivities: 3.9, 20.0
SiO2 field, high-k intact / shorted: 12.13 / 14.50 MV/cm
Field acceleration (rough): 2.5 cm/MV
Rate gain at full shorting: 371
Voltage loss 10 %: 63.2 % life 716.9 s, slope 1.230
  largest slope 2.200; slope at 1e4 s 1.005
Voltage loss 100 %: 63.2 % life 120.1 s, slope 2.932
  largest slope 2.936; slope at 1e4 s 1.027
Diagonal links: 63.2 % life 111.2 s, slope 1.000
Diagonal links: 0.01 % life 0.235 s, slope 2.085
HfO2 defects halving high-k slope, columns: 1.26e+21 cm^-3
Same with diagonal links: 1.36e+20 cm^-3
As-grown HfO2 defects (rough): 1.0e+19 cm^-3
Slope at the 0.01 % life with them: 2.036
SiO2 field shift, 1 % of HfO2 defects charged: 0.308 MV/cm
HfO2 defect density at 63.2 % life: 4.07e+21 cm^-3
HfO2 formula units (rough): 2.78e+22 cm^-3
Defects per formula unit: 14.7 %
\end{verbatim}
